# Three-centre integrals and nearest-neighbour hopping on a Gaussian-well chain

## Problem

An electron moves in three dimensions in the field of identical attractive wells centred at $\mathbf R_n=na\,\hat{\mathbf z}$, with $n$ running over all integers. In Hartree atomic units the Hamiltonian is

$$
H=-\tfrac12\nabla^2+\sum_n v_n(\mathbf r),\qquad v_n(\mathbf r)=-V_0\,e^{-\beta|\mathbf r-\mathbf R_n|^2},\qquad V_0,\beta>0 .
$$

Each site carries one orbital $\phi_n(\mathbf r)=N e^{-\alpha|\mathbf r-\mathbf R_n|^2}$, normalized to one. Orbitals on different sites are not orthogonal. An integral $\langle\phi_i|v_m|\phi_j\rangle$ with $i\neq j$ is called two-centre if the well sits on one of the two orbital sites ($m=i$ or $m=j$), and three-centre otherwise.

1. Evaluate the overlap and the potential integral for two Gaussians of arbitrary exponents and a well at an arbitrary point. Specialize to the chain.
2. Find the ratio $\rho$ of all three-centre terms to both two-centre terms in $\langle\phi_0|\sum_m v_m|\phi_1\rangle$, and the spacing $a_c$ beyond which $\rho<0.1$.
3. Take $\alpha=0.25$ and $\beta=0.5\ \text{bohr}^{-2}$, and choose $V_0$ so that $\alpha$ is the variational optimum for a single well. Evaluate the integrals at $a=3$ bohr, and $a_c$.
4. Decide whether three-centre terms may also be dropped between second neighbours.
5. The matrix element in part 2 is not yet a hopping between orthogonal states. Find the ten-percent spacing for the hopping $t_1$ between orthogonalized orbitals.
6. Judge whether the chain is a tight-binding system at these spacings.

The parameters are round model values. No material is named, because a Gaussian well does not represent a particular atom.

## Solution

### 1. The integrals

Let the orbitals have exponents $\alpha_1,\alpha_2$ and centres $\mathbf A,\mathbf B$. Put $p=\alpha_1+\alpha_2$ and $\mathbf P=(\alpha_1\mathbf A+\alpha_2\mathbf B)/p$. Completing the square in $\mathbf r$ gives

$$
\alpha_1|\mathbf r-\mathbf A|^2+\alpha_2|\mathbf r-\mathbf B|^2
=p|\mathbf r-\mathbf P|^2+\alpha_1A^2+\alpha_2B^2-pP^2 .
$$

The constant is

$$
\frac{(\alpha_1+\alpha_2)(\alpha_1A^2+\alpha_2B^2)-|\alpha_1\mathbf A+\alpha_2\mathbf B|^2}{p}
=\frac{\alpha_1\alpha_2}{p}|\mathbf A-\mathbf B|^2 ,
$$

since the terms in $\alpha_1^2$ and $\alpha_2^2$ cancel. The product of two Gaussians is therefore one Gaussian centred at $\mathbf P$.

From $\int e^{-cr^2}d^3r=(\pi/c)^{3/2}$, normalization requires $N_i=(2\alpha_i/\pi)^{3/4}$, so $N_1N_2=(2\sqrt{\alpha_1\alpha_2}/\pi)^{3/2}$. The overlap is

$$
S_{12}=N_1N_2\Big(\frac{\pi}{p}\Big)^{3/2}e^{-\alpha_1\alpha_2|\mathbf A-\mathbf B|^2/p}
=\Big(\frac{2\sqrt{\alpha_1\alpha_2}}{p}\Big)^{3/2}e^{-\alpha_1\alpha_2|\mathbf A-\mathbf B|^2/p}.
$$

A well at $\mathbf C$ multiplies the product by another Gaussian. The same identity, with exponents $p$ and $\beta$, gives a Gaussian of exponent $p+\beta$ and the constant $p\beta|\mathbf P-\mathbf C|^2/(p+\beta)$. Integration replaces $(\pi/p)^{3/2}$ by $[\pi/(p+\beta)]^{3/2}$, so

$$
\langle\phi_A|v_C|\phi_B\rangle=-V_0S_{12}\Big(\frac{p}{p+\beta}\Big)^{3/2}
\exp\!\Big[-\frac{p\beta}{p+\beta}|\mathbf P-\mathbf C|^2\Big].
$$

On the chain both exponents equal $\alpha$, so $p=2\alpha$ and $\mathbf P$ is the midpoint between the orbitals. Define

$$
\gamma=\frac{2\alpha\beta}{2\alpha+\beta},\qquad
\kappa=\Big(\frac{2\alpha}{2\alpha+\beta}\Big)^{3/2},\qquad
S=e^{-\alpha a^2/2}.
$$

For nearest neighbours and a well at distance $d$ from the bond midpoint,

$$
\langle\phi_0|v|\phi_1\rangle=-V_0\kappa S\,e^{-\gamma d^2}. \tag{1}
$$

Two- and three-centre integrals obey the same formula and differ only in $d$.

### 2. The ratio and its threshold

The bond midpoint is at $z=a/2$. Wells $n=-m$ and $n=m+1$ both lie at $d=(m+\tfrac12)a$. The pair $m=0$ is two-centre, and the pairs $m\ge1$ are three-centre. The factor $-2V_0\kappa S$ cancels in the ratio, and $(m+\tfrac12)^2-\tfrac14=m(m+1)$, so

$$
\rho=\sum_{m=1}^{\infty}e^{-\gamma a^2m(m+1)}=q+q^3+q^6+\dots,\qquad q=e^{-2\gamma a^2}. \tag{2}
$$

Every term decreases with $a$. The sum grows without limit as $a\to0$ and vanishes as $a\to\infty$, so it equals $0.1$ at one spacing and stays below $0.1$ beyond it.

The first approximation is $q=0.1$. Rewriting the condition as $q=0.1-q^3-q^6$ and iterating gives $0.0990$ and then $q=0.09903$. With $x=\gamma a^2=-\tfrac12\ln q$,

$$
x_c=1.156,\qquad a_c=\sqrt{\frac{x_c}{\gamma}}
=\sqrt{x_c\,\frac{2\alpha+\beta}{2\alpha\beta}} . \tag{3}
$$

The well depth drops out, and $x_c$ does not depend on $\alpha$ or $\beta$. If the three-centre terms are instead to be under a tenth of the whole potential element, the condition is $\rho/(1+\rho)<0.1$, or $\rho<1/9$. This gives the slightly smaller value $x=1.105$.

Two limits show what sets the length. For a narrow well, $\beta\gg\alpha$, $\gamma\to2\alpha$ and the orbital size fixes $a_c$. For a compact orbital, $\alpha\gg\beta$, $\gamma\to\beta$ and the well size fixes it.

### 3. Numbers

For one well and a trial exponent $\alpha'$, the kinetic energy is $3\alpha'/2$ (equation (5) below at zero separation). Hence

$$
E(\alpha')=\tfrac32\alpha'-V_0u^{3/2},\qquad u=\frac{2\alpha'}{2\alpha'+\beta},\qquad
\frac{du}{d\alpha'}=\frac{2\beta}{(2\alpha'+\beta)^2}.
$$

Setting $dE/d\alpha'=0$ at $\alpha'=\alpha$ gives

$$
V_0=\frac{(2\alpha+\beta)^2}{2\beta\sqrt u}=\frac{1}{\sqrt{1/2}}=\sqrt2\ \text{hartree}.
$$

Write $dE/d\alpha'=\tfrac32(1-g)$, where $g\propto\sqrt{\alpha'}\,(2\alpha'+\beta)^{-5/2}$ and $g=1$ at the stationary point. There $g'/g=1/(2\alpha)-5/(2\alpha+\beta)=-3\ \text{bohr}^2$, so $E''>0$ and the point is a minimum. Its energy is $0.375-0.5=-0.125$ hartree.

The parameters give $\gamma=0.25\ \text{bohr}^{-2}$, $\kappa=0.3536$ and $V_0\kappa=0.5$ hartree. At $a=3$ bohr, $S=e^{-1.125}=0.3247$, and equation (1) yields:

- each two-centre term ($d=1.5$ bohr): $-0.5\times0.3247\times e^{-0.5625}=-0.0925$ hartree;
- each nearest three-centre term ($d=4.5$ bohr): $-0.5\times0.3247\times e^{-5.0625}=-0.00103$ hartree;
- each next three-centre term ($d=7.5$ bohr): $-1.3\times10^{-7}$ hartree.

The ratio is $\rho=0.0111$, about one percent. The threshold is

$$
a_c=\sqrt{1.156/0.25}=2.15\ \text{bohr}=1.14\ \text{Å}.
$$

The alternative condition $\rho<1/9$ gives 2.10 bohr.

### 4. Second neighbours

Orbitals 0 and 2 are $2a$ apart, so their overlap is $S_2=e^{-\alpha(2a)^2/2}=S^4$. Well 1 lies at their midpoint, $d=0$, while their own wells lie at $d=a$. The ratio of the middle well's three-centre integral to the two two-centre integrals is

$$
\frac{-V_0\kappa S^4}{-2V_0\kappa S^4e^{-\gamma a^2}}=\tfrac12e^{\gamma a^2}, \tag{4}
$$

which grows with spacing. At $a=3$ bohr the middle well gives $-0.00555$ hartree and the two end wells together $-0.00117$ hartree, a ratio of 4.7. The three-centre term is the larger one whenever $\gamma a^2>\ln2$, here for $a>1.67$ bohr. A small $\rho$ therefore gives no licence to drop three-centre terms from the second-neighbour matrix elements.

### 5. Hopping between orthogonalized orbitals

**The full matrix element.** The element $H_1=\langle\phi_0|H|\phi_1\rangle$ also contains kinetic energy. Since $\nabla^2e^{-\alpha s^2}=(4\alpha^2s^2-6\alpha)e^{-\alpha s^2}$,

$$
-\tfrac12\nabla^2\phi_1=(3\alpha-2\alpha^2|\mathbf r-\mathbf R_1|^2)\phi_1 .
$$

The product $\phi_0\phi_1$ is $S$ times a normalized Gaussian of exponent $2\alpha$ at the midpoint. Each Cartesian coordinate has variance $1/(4\alpha)$ about that midpoint, which is $a/2$ from $\mathbf R_1$. The mean of $|\mathbf r-\mathbf R_1|^2$ is thus $3/(4\alpha)+a^2/4$, and

$$
T_1=S\Big(3\alpha-\tfrac32\alpha-\tfrac12\alpha^2a^2\Big)=\frac{\alpha}{2}(3-\alpha a^2)S . \tag{5}
$$

At $a=3$ bohr this is $+0.0304$ hartree.

Even with this term, $H_1$ is not a hopping amplitude in an orthogonal basis. Adding a constant $c$ to the potential changes no dynamics, yet it changes $H_1$ by $cS$.

**Definition of $t_1$.** Let $H_n=\langle\phi_0|H|\phi_n\rangle$ and $S_n=\langle\phi_0|\phi_n\rangle$. With $\theta=ka$, define

$$
H(\theta)=H_0+2\sum_{n\ge1}H_n\cos n\theta,\qquad
S(\theta)=1+2\sum_{n\ge1}S_n\cos n\theta .
$$

On a ring of $M$ sites the normalized Bloch states are $\psi_k=[M S(\theta)]^{-1/2}\sum_ne^{in\theta}\phi_n$, with energy $E=H(\theta)/S(\theta)$. The orthonormal site functions are $w_n=M^{-1/2}\sum_ke^{-in\theta}\psi_k$. Since $H$ is diagonal in $k$, and $E$ is even in $\theta$, for large $M$

$$
t_1=\langle w_0|H|w_1\rangle=\frac1{2\pi}\int_{-\pi}^{\pi}\frac{H(\theta)}{S(\theta)}\cos\theta\,d\theta . \tag{6}
$$

A constant shift adds $c$ to $E$, and the average of $c\cos\theta$ is zero, so $t_1$ is unaffected.

Equation (6) is linear in $H$. Replacing each $H_n$ with $n\ne0$ by its three-centre part $H_n^{(3)}$, and setting $H_0^{(3)}=0$, gives the three-centre part $t_1^{(3)}$. The share is $t_1^{(3)}/t_1$. The potential of other wells in $H_0$ involves two centres and is retained.

**Small overlap.** To first order, $1/S(\theta)\approx1-2S\cos\theta$. Inserting this in (6) gives $t_1\approx H_1-SH_0$, where a term $-SH_2$ has been dropped because it is of higher order. The kinetic part is $T_1-\tfrac32\alpha S=-\tfrac12\alpha^2a^2S$. With the potential elements from (1),

$$
t_1\approx-S\Big\{\tfrac12\alpha^2a^2+V_0\kappa\big[2e^{-\gamma a^2/4}-1-2e^{-\gamma a^2}\big]\Big\}, \tag{7}
$$

where more distant wells are omitted. At $a=4$ bohr this is $-0.1353\,(0.500-0.150)=-0.047$ hartree, against $-0.050$ from (6).

In the three-centre part $H_0^{(3)}=0$, so the term in $SH_2$ is now the leading correction and must be kept:

$$
t_1^{(3)}\approx H_1^{(3)}-S H_2^{(3)}
\approx-V_0\kappa S\big[2e^{-9\gamma a^2/4}-e^{-2\alpha a^2}\big]. \tag{8}
$$

The second-neighbour three-centre integral enters through the overlap with the opposite sign, and so opposes the first-neighbour one. For the present parameters it cancels part of it at small spacing and outweighs it at large spacing; the bracket changes sign when $2e^{-9a^2/16}=e^{-a^2/2}$, that is at $a=4\sqrt{\ln2}=3.3$ bohr. Without the small-overlap approximation, (6) puts the sign change at 3.15 bohr.

**Numerical result.** At the spacings of interest the overlap is too large for (7) and (8). The integral (6) was therefore evaluated as an average over 400 equally spaced values of $\theta$, with matrix elements up to the twelfth neighbour. The last column keeps $H_1^{(3)}$ alone; it is the relative change of $t_1$ caused by dropping the first-neighbour three-centre terms but retaining the others.

| $a$ (bohr) | $\rho$ | $t_1$ (hartree) | share, all | share, first only |
|---|---|---|---|---|
| 2.00 | 0.138 | −0.259 | 0.56 | 2.02 |
| 2.15 | 0.100 | −0.225 | 0.22 | 0.93 |
| 2.60 | 0.034 | −0.154 | 0.017 | 0.13 |
| 3.00 | 0.011 | −0.112 | 0.0011 | 0.027 |
| 4.00 | 0.0003 | −0.050 | −0.0001 | 0.0004 |

A scan from 2 to 8 bohr in steps of 0.02 bohr, refined by root finding, places the last ten-percent crossing at

$$
a=2.28\ \text{bohr}=1.21\ \text{Å},\qquad t_1=-0.200\ \text{hartree}=-5.45\ \text{eV}.
$$

At larger spacings (7) and (8) show the share dying out, because both exponentials in (8) vanish while the brace in (7) grows as $a^2$.

At $a_c$ the bare ratio is 10%, but the share in $t_1$ is 22%. The reason can be traced. The first-neighbour part of (6) is $H_1^{(3)}$ times the average of $2\cos^2\theta/S(\theta)$. At $a_c$, where $S=0.561$, the denominator at the zone boundary is

$$
S(\pi)=1-2S+2S^4-2S^9+\dots\approx0.065 ,
$$

so that region is weighted heavily. Each two-centre integral there is $-0.5\times0.561\times e^{-0.289}=-0.210$ hartree, hence $H_1^{(3)}=0.1\times(-0.420)=-0.042$ hartree. The last column of the table corresponds to $0.93\times(-0.225)=-0.209$ hartree, an amplification by five. The three-centre integrals of more distant neighbours then cancel most of it, leaving 22%.

The cancellation requires consistency. If the first-neighbour three-centre terms are dropped while those of farther neighbours are kept, the ten-percent spacing rises to 2.67 bohr. Nor does a small share in $t_1$ carry over to the second-neighbour hopping $t_2$, given by (6) with $\cos2\theta$ in place of $\cos\theta$. At 3 bohr the three-centre part is 0.1% of $t_1$ but 24% of $t_2$ in size. At 4 bohr it is only 3% of $t_2$, although the ratio (4) of the bare integrals has grown. The reason is that for small overlap $t_2\approx-St_1$, which is of order $S^2$, while the three-centre integral is of order $S^4$.

### 6. Is this still tight binding?

From (3), the overlap at the bare threshold is

$$
S(a_c)=\exp\!\Big[-\frac{x_c}{4}\Big(1+\frac{2\alpha}{\beta}\Big)\Big],
$$

which is 0.56 here. It can be made small by taking $\alpha\gg\beta$, but then $\beta a_c^2\to x_c$, and each neighbouring well contributes $e^{-1.156}=31\%$ of its full depth at a site. The wells then merge instead of the orbitals. Between the limits, $S(a_c)$ falls and the well fraction $e^{-\beta a_c^2}$ rises as $\alpha/\beta$ grows. They are equal at $\alpha=2\beta$, where both are 0.24. At the bare threshold, at least one of the two is therefore about 0.24 or more, whatever the exponents.

For the example, summing the wells along the axis at $a_c$ gives a potential only 0.092 hartree higher between sites than on them. The one-Gaussian band runs from $-0.574$ hartree at $k=0$ to $0.481$ hartree at $k=\pi/a$, a difference of 1.06 hartree. A free electron moving along the axis would show $(\pi/a_c)^2/2=1.07$ hartree. The dispersion along the chain is thus nearly free-electron-like, and $a_c$ marks where a set of integrals becomes small, not where the atomic picture becomes good. At $a=4$ bohr the band difference is 0.203 hartree against a free-electron value of 0.308, so the wells have a marked effect.

The single Gaussian is itself an approximation. A finite-difference solution of the radial equation for one well gives $-0.154$ hartree, so the Gaussian misses 19% of that binding energy. Five s-type Gaussians per site, with exponents 0.12, 0.25, 0.5, 1 and 2 bohr$^{-2}$, lower both band edges by about 0.05 hartree at $a_c$ and 0.02 hartree at 4 bohr. The difference between the edges changes by only 0.4% and 2%, respectively. Symmetry keeps p functions on the sites from mixing into these two edge states, so adding them would change neither energy. The larger basis still lacks d functions and further exponents, which would lower the edges by less than 0.002 hartree. Inside the zone p functions do mix, and the single Gaussian is less accurate there. At $a_c$ and $ka=0.8\pi$ it puts the band 0.706 hartree above its bottom, against 0.683 in a converged basis. At 2.28 bohr the converged band gives $t_1=-0.191$ hartree instead of $-0.200$.

The far tail matters more for the ratio. Outside a short-range well, a true bound state of energy $-\eta^2/2$ falls as $e^{-\eta r}/r$, not as a Gaussian. The three-centre term with the well on site 2 then samples $\phi_0$ at distance $2a$ and $\phi_1$ at distance $a$, so it scales as $e^{-3\eta a}/(2a^2)$. The two-centre term with the well on site 1 scales as $e^{-\eta a}/a$. Their ratio falls as $e^{-2\eta a}/a$, much more slowly than the $e^{-2\gamma a^2}$ of (2). At large spacing the Gaussian model therefore makes three-centre terms look smaller than they are for the true orbitals of the same wells. The difference is already visible near the threshold: with the exact single-well orbital, $\rho$ is 0.048 at 3 bohr instead of 0.011, and the bare ten-percent spacing is 2.47 bohr instead of 2.15. The thresholds found above belong to Gaussian orbitals and should not be carried over to atoms as numbers.

Numerical values quoted here were computed with a short program.
